Dear colleague,

In a diatomic chain with the mass ratio of AlSb, taken here as 4.5, two acoustic phonons cannot merge into one optical phonon: their summed energy is too small, whatever their wavevectors. The reverse decay is closed for the same reason. A ring of four atoms contains the frequencies that decide this, and it also shows what wavevector conservation adds.

I call a three-phonon channel open if some set of three phonons with nonzero frequencies conserves both energy and wavevector, the latter up to a reciprocal lattice vector. The rates meant are golden-rule rates to first order in the cubic part of the lattice energy, so a closed channel has rate zero.

**The general statement**

Let $\omega_{a,\max}$ be the highest frequency of all acoustic branches of a harmonic crystal, and let $\omega_{o,\min}$ and $\omega_{o,\max}$ be the lowest and highest frequencies of all its optical branches. Two acoustic phonons together carry at most $2\hbar\omega_{a,\max}$, and an optical phonon needs at least $\hbar\omega_{o,\min}$. Hence

$$\omega_{o,\min}>2\,\omega_{a,\max}$$

closes acoustic + acoustic → optical. In acoustic + optical → optical, the acoustic phonon supplies the difference of two optical frequencies, so

$$\omega_a\le\omega_{o,\max}-\omega_{o,\min}$$

is necessary for that process. Both statements use energies alone. The first is sufficient for closing, and the second is necessary for opening.

**Four atoms on a ring**

Place heavy atoms of mass $M$ on sites 1 and 3 and light atoms of mass $m$ on sites 2 and 4. Neighbours are joined by equal springs $\kappa$, and the atoms move along the ring. This is a diatomic chain of two cells with periodic ends. Write $r=M/m>1$. A wave gains a phase $k$ from one cell to the next, and two cells allow $k=0$ and $k=\pi$.

Apart from a uniform translation, which stretches no spring, every displacement is a sum of three patterns:

$$u=\alpha\,(1,0,-1,0)+\beta\,(0,1,0,-1)+\chi\,\frac{(-m,M,-m,M)}{m+M}.$$

The patterns $\alpha$ and $\beta$ change sign from cell to cell, so they have $k=\pi$. The pattern $\chi$ repeats, so it has $k=0$. The spring extensions $d_1=u_2-u_1$, $d_2=u_3-u_2$, $d_3=u_4-u_3$ and $d_4=u_1-u_4$ are

$$d_1=-\alpha+\beta+\chi,\quad d_2=-\alpha-\beta-\chi,\quad d_3=\alpha-\beta+\chi,\quad d_4=\alpha+\beta-\chi.$$

When the squares are added, the mixed products cancel. The same happens in the kinetic energy, so the harmonic energy is

$$E=M\dot\alpha^2+m\dot\beta^2+\frac{mM}{m+M}\dot\chi^2+2\kappa(\alpha^2+\beta^2+\chi^2).$$

Three independent oscillators remain, with

$$\omega_\alpha=\sqrt{\frac{2\kappa}{M}},\qquad \omega_\beta=\sqrt{\frac{2\kappa}{m}},\qquad \omega_\chi=\sqrt{2\kappa\left(\frac1m+\frac1M\right)}.$$

The mode $\alpha$ is acoustic; $\beta$ and $\chi$ are optical. As the dispersion relation below shows, these are the band edges of the infinite chain: $\omega_\alpha=\omega_{a,\max}$, $\omega_\beta=\omega_{o,\min}$ and $\omega_\chi=\omega_{o,\max}$. The general condition $\omega_\beta>2\omega_\alpha$ therefore becomes

$$\frac{M}{m}>4.$$

For numbers in energy units I use the aluminium mass $m=$ 26.98 amu, set $M=rm$, and assume a spring constant of 6 eV/Å². The energies then belong to the model chain, while their ratios depend on $r$ alone.

| Quantity | Energy (meV) |
|---|---|
| $\hbar\omega_\alpha$, top of the acoustic band | 20.3 |
| $2\hbar\omega_\alpha$, most that two acoustic phonons carry | 40.7 |
| $\hbar\omega_\beta$, bottom of the optical band | 43.1 |
| $\hbar\omega_\chi$, top of the optical band | 47.7 |

The best acoustic pair misses the bottom of the optical band by 2.47 meV. Changing $\kappa$ multiplies all four energies by the same factor, so it cannot open the channel.

**What the ring's cubic energy allows**

The ring also shows which optical phonon an acoustic pair can reach. Add the cubic energy

$$V_3=\frac13\left[\varphi_1(d_1^3+d_3^3)+\varphi_2(d_2^3+d_4^3)\right],$$

where the model allows alternate springs to have different cubic coefficients $\varphi_1$ and $\varphi_2$ while $\kappa$ stays equal. Inserting the extensions gives

$$V_3=\tfrac23(\varphi_1-\varphi_2)\chi^3+2(\varphi_1-\varphi_2)\,\chi(\alpha^2+\beta^2)-4(\varphi_1+\varphi_2)\,\alpha\beta\chi.$$

The term $\chi\alpha^2$ turns two $\alpha$ phonons into one $\chi$ phonon. It is present if $\varphi_1\ne\varphi_2$. There is no term $\beta\alpha^2$: two phonons of phase $\pi$ add up to phase $2\pi$, which is equivalent to 0, and $\beta$ has phase $\pi$. The acoustic pair at the top of its band thus meets the highest optical frequency, not the lowest. Its energy balance is

$$2\omega_\alpha=\omega_\chi\quad\Longleftrightarrow\quad \frac4M=\frac1m+\frac1M\quad\Longleftrightarrow\quad \frac Mm=3.$$

For $r>3$ the pair has too little energy, and for $r<3$ it has too much. The ring has discrete frequencies, so within the ring this process conserves energy at $r=3$ and at no other ratio. In the infinite chain the wavevector can adjust, and a surplus can be removed.

The term $\alpha\beta\chi$ describes acoustic + optical → optical. Here the frequencies obey $\omega_\chi^2=\omega_\alpha^2+\omega_\beta^2$, so

$$(\omega_\alpha+\omega_\beta)^2=\omega_\chi^2+2\omega_\alpha\omega_\beta>\omega_\chi^2.$$

The incoming pair has too much energy at every mass ratio, and this process is closed in the ring.

**From two cells to the infinite chain**

The ring suggests that the acoustic-pair channel closes at $r=3$, earlier than the general condition demands. To prove this for the infinite chain, measure frequency by $w=\omega\sqrt{M/\kappa}$ and set $x=w^2$, $A=r+1$ and $s=\sin^2(k/2)$. For waves of phase $k$ per cell the equations of motion give

$$x^2-2(r+1)x+4rs=0,\qquad x=A\mp y,\qquad y=\sqrt{A^2-4rs},$$

with the minus sign for the acoustic branch and the plus sign for the optical branch. As $k$ runs from 0 to $\pi$, $y$ falls from $r+1$ to $r-1$. The acoustic $x$ rises from 0 to 2, and the optical $x$ falls from $2(r+1)$ to $2r$. These limits are the ring frequencies, as stated above.

Differentiating the quadratic equation and eliminating $k$ gives the squared slopes

$$\left(\frac{dw}{dk}\right)^2=\frac{A\pm y}{16}\left[1-\frac{(r-1)^2}{y^2}\right],$$

now with the plus sign for the acoustic branch and the minus sign for the optical branch.

On the acoustic branch both factors decrease as $y$ decreases. The slope therefore falls steadily from $k=0$ to $k=\pi$, where it vanishes. With the mirror symmetry $w_a(2\pi-k)=w_a(k)$, the acoustic frequency is a strictly concave function on $0\le k\le 2\pi$. Any two acoustic phonons can be labelled by phases $q_1,q_2$ in this interval, and concavity gives

$$w_a(q_1)+w_a(q_2)\le 2w_a\!\left(\frac{q_1+q_2}{2}\right).$$

For a given total phase, the equal pair has the largest energy. It is thus enough to compare $2w_a(k)$ with $w_o(2k)$. After squaring, the equal pair falls short if

$$g(s)=4\sqrt{A^2-4rs}+\sqrt{A^2-16rs(1-s)}>3(r+1).$$

Call the two roots $S_1$ and $S_2$. The derivative is

$$g'(s)=8r\left[\frac{2s-1}{S_2}-\frac1{S_1}\right].$$

It is negative for $s\le1/2$. For $1/2<s<1$ it is negative as well, because

$$S_2^2-(2s-1)^2S_1^2=4s\left[(1-s)(r-1)^2+r(2s-1)^2\right]>0.$$

The smallest value of $g$ is therefore $g(1)=5r-3$, which exceeds $3(r+1)$ if and only if $r>3$. So the channel is closed for $r>3$.

At $r=3$ the ring process itself conserves energy. For $r<3$ the equal pair has a surplus at $k=\pi$ and a deficit near $k=0$. By continuity there is a phase between them at which the energies match, and the channel is open. In the nearest-neighbour chain, acoustic + acoustic → optical is thus open for $1<r\le 3$ and closed for $r>3$.

**Three mass ratios compared**

Two assumed comparison chains, with ratios 2 and 3.5, separate the two criteria. The middle columns give the energy needed divided by the energy of two phonons at the acoustic top. The first uses the lowest optical frequency, as in the general statement; the second uses the optical frequency that wavevector conservation assigns to this pair.

| $M/m$ | $\omega_{o,\min}/2\omega_{a,\max}=\sqrt r/2$ | $\omega_\chi/2\omega_\alpha=\sqrt{r+1}/2$ | Channel in the chain |
|---|---|---|---|
| 2 | 0.707 | 0.866 | open |
| 3.5 | 0.935 | 1.06 | closed by energy and wavevector together |
| 4.5 | 1.06 | 1.17 | closed by energy alone |

In the first row, two acoustic phonons with phase 0.613$\,\pi$ per cell merge into an optical phonon of twice that phase. In the second row the general condition fails, yet the channel is closed. An overlap between the range of acoustic pair energies and the optical band therefore does not prove that the process occurs. In the last row the general condition holds, and no wavevector argument is needed.

**Acoustic plus optical**

The optical bandwidth of the chain is

$$\omega_{o,\max}-\omega_{o,\min}=\sqrt{\frac{2\kappa}{m}}\left[\sqrt{1+\frac mM}-1\right].$$

For the model values it is 4.55 meV, which is a fraction $\sqrt{r+1}-\sqrt r=$ 0.224 of the acoustic top. The energy condition removes every acoustic phonon above this frequency. The limiting phase $k_*$ follows from the dispersion relation:

$$\sin^2\frac{k_*}{2}=\frac{x_*\left(2(r+1)-x_*\right)}{4r},\qquad x_*=2\left(\sqrt{r+1}-\sqrt r\right)^2.$$

This gives $k_*=$ 0.158$\,\pi$. Since the allowed phases are evenly spaced, the same number is the fraction of acoustic modes that pass the energy condition.

Wavevector conservation removes these too. On the optical branch $y\ge r-1$, so $A-y\le 2$, and the slope formula gives $|dw_o/dk|<1/\sqrt8$. If an acoustic phonon of phase $q$, with $0<q\le\pi$, is absorbed, the optical frequency changes by less than $q/\sqrt8$. Concavity keeps the acoustic branch on or above the straight line from its origin to its top:

$$w_a(q)\ge\frac{\sqrt2}{\pi}\,q>\frac{q}{\sqrt8}.$$

The last step holds because $\pi<4$. Negative phases follow by mirror symmetry. The acoustic phonon thus brings more energy than the optical phonon can take up, and acoustic + optical → optical is closed in the chain for every $r>1$. This agrees with the ring. The bandwidth condition is necessary, and the chain shows that it is not sufficient.

**What follows for reading a phonon spectrum**

The remaining combinations can be checked with the same results. Acoustic + acoustic → acoustic is closed in the chain, since a strictly concave branch that vanishes at both ends of the interval satisfies $w_a(q_1+q_2)<w_a(q_1)+w_a(q_2)$; for a sum beyond $2\pi$, replace both phases by their mirror images. Optical + optical → optical needs at least $2\omega_{o,\min}$, which lies above $\omega_{o,\max}$ because $4r>r+1$. Two phonons of which at least one is optical cannot merge into an acoustic phonon, which lies below the optical band.

So for $r>3$ every three-phonon channel of this chain is closed, and its phonons have no scattering rate at this order. The chain tests the closing rule but provides no three-phonon thermal resistance from which to calculate a conductivity.

For a three-dimensional crystal, the thresholds 3 and 4 should not be carried over, because they were derived from the chain's dispersion relation. The general statement does carry over. From your measured branches, take the highest acoustic frequency and the lowest optical frequency over all wavevectors. If the second is more than twice the first, acoustic + acoustic → optical is closed. If it is not, the wavevectors have to be examined. For acoustic + optical → optical, the measured width from the lowest to the highest optical frequency sets the upper limit on the acoustic phonons that can take part, and those below it must still satisfy wavevector conservation.